# Free-Carrier Absorption in a Parabolic Band with Acoustic Phonons: verification in Python

```python
# Free-carrier absorption in one parabolic band E = k^2/(2m), atomic units.
# Results under test:
#  (a) a uniform light field alone transfers no energy to the electron;
#  (b) with acoustic phonons the absorption coefficient is
#      alpha = alpha_inf * sqrt(2z/pi) * 2 sinh(z) * K2(z),  z = w/(2T),
#      alpha_inf = 4 sqrt(2m) N Xi^2 T / (3 n c c_l w^(3/2)),
#      so alpha ~ wavelength^1.5 for w >> T with thermally populated phonons.
# w: photon energy, T: thermal energy kT, N: electron density, n: refractive
# index, Xi: deformation potential, c_l: elastic constant, c_s: sound speed.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import kve

bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
c = 1.0 / sc.fine_structure
bohr_cm = bohr * 100.0
mass, Xi, c_l, c_s, n_ref = 0.3, 0.3, 0.005, 0.004, 3.5
density_cm3, kelvin = 1e17, 300.0
N = density_cm3 * bohr_cm**3
T300 = sc.k * kelvin / hartree


def photon_energy(micron):
    return 2 * np.pi * c / (micron * 1e-6 / bohr)


def alpha_asymptotic(w, T):
    return 4 * np.sqrt(2 * mass) * N * Xi**2 * T / (3 * n_ref * c * c_l * w**1.5)


def alpha_closed(w, T):
    z = w / (2 * T)
    # kve(2, z) = exp(z) K2(z), and 2 sinh z = exp(z) (1 - exp(-2z))
    return alpha_asymptotic(w, T) * np.sqrt(2 * z / np.pi) * kve(2, z) * (-np.expm1(-2 * z))


def alpha_full(w, T, sound):
    """Golden rule with phonon energies and Planck occupations retained."""
    gy, wy = np.polynomial.legendre.leggauss(60)
    y, wy = 3.5 * (gy + 1), 3.5 * wy
    mu, wmu = np.polynomial.legendre.leggauss(40)
    E = T * y[:, None]**2
    k = np.sqrt(2 * mass * E)
    maxwell = 4 / np.sqrt(np.pi) * y**2 * np.exp(-y**2) * wy
    rate = 0.0
    for s in (1, -1):                      # phonon absorbed, phonon emitted
        kf = np.sqrt(2 * mass * (E + w)) + 0 * mu
        for _ in range(40):                # energy conservation
            q = np.sqrt(kf**2 + k**2 - 2 * k * kf * mu)
            kf = np.sqrt(2 * mass * (E + w + s * sound * q))
        q = np.sqrt(kf**2 + k**2 - 2 * k * kf * mu)
        occupation = np.exp(-sound * q / T) / (-np.expm1(-sound * q / T))
        if s == -1:
            occupation = occupation + 1
        coupling = Xi**2 * q * sound / (2 * c_l) * occupation
        light = q**2 / (12 * mass**2 * w**4)     # squared amplitude / F0^2
        slope = kf / mass - s * sound * (kf - k * mu) / q
        integrand = 2 * np.pi * coupling * light * kf**2 / (4 * np.pi**2 * slope)
        rate += maxwell @ (integrand @ wmu)
    return 8 * np.pi * w * N * rate * (-np.expm1(-w / T)) / (n_ref * c)


def exponent(alpha, w, h=0.01):
    """d ln(alpha) / d ln(wavelength)"""
    return -(np.log(alpha(w * (1 + h))) - np.log(alpha(w * (1 - h)))) / np.log((1 + h) / (1 - h))


w0 = photon_energy(1.55)

# 1. Photon momentum retained: speed needed for absorption without a partner
kappa = n_ref * w0 / c
k_need = brentq(lambda k: ((k + kappa)**2 - k**2) / (2 * mass) - w0, 0, 1000)
v_need = c / n_ref - kappa / (2 * mass)
assert abs(k_need / mass / v_need - 1) < 1e-6
v_thermal = np.sqrt(3 * T300 / mass)
assert v_need > 100 * v_thermal

# 2. Wavepacket in a light pulse, length gauge, with and without a scatterer
k_start, A_peak, cycles, steps = 0.05, 0.04, 20, 4300
duration = cycles * 2 * np.pi / w0


def energy_gain(A0, barrier_height):
    x = (np.arange(4096) - 2048) * 1.5
    k = 2 * np.pi * np.fft.fftfreq(x.size, 1.5)
    kinetic = k**2 / (2 * mass)
    barrier = barrier_height * np.exp(-x**2 / 50)
    x_start = -k_start / mass * duration / 2
    psi = np.exp(-(x - x_start)**2 / (4 * 100**2) + 1j * k_start * x)
    psi /= np.linalg.norm(psi)

    def energy(f):
        g = np.abs(np.fft.fft(f))**2
        return g @ kinetic / g.sum() + np.abs(f)**2 @ barrier
    t = np.linspace(0, duration, steps + 1)
    A = A0 * np.sin(np.pi * t / duration)**2 * np.sin(w0 * t)
    dt = t[1]
    half_kinetic = np.exp(-0.5j * dt * kinetic)
    static = np.exp(-1j * dt * barrier)
    before = energy(psi)
    for kick in np.diff(A):
        psi = np.fft.ifft(half_kinetic * np.fft.fft(psi))
        psi = psi * static * np.exp(1j * kick * x)
        psi = np.fft.ifft(half_kinetic * np.fft.fft(psi))
    return energy(psi) - before


gain_free = energy_gain(A_peak, 0.0) / w0
gain_dark = energy_gain(0.0, 0.03) / w0
gain_both = energy_gain(A_peak, 0.03) / w0
assert abs(gain_free) < 1e-6
assert abs(gain_dark) < 1e-3
assert gain_both > 0.01 and gain_both > 20 * abs(gain_dark)

# 3. Amplitude V F.q/(2 m w^2) from time evolution of two momentum states
V = 0.001 * w0
k_final = np.sqrt(k_start**2 + 2 * mass * w0)
A0 = 0.05 * mass * w0 / (k_final - k_start)
rabi = []
for kf in (k_final, -k_final):             # forward and backward scattering
    q = kf - k_start
    M = V * (A0 * w0) * abs(q) / (2 * mass * w0**2)
    n_cycles = int(round(0.5 / M * w0 / (2 * np.pi)))
    n_t = 400
    dt = 2 * np.pi / w0 / n_t
    U = np.eye(2, dtype=complex)
    for j in range(n_t):
        A = A0 * np.cos(w0 * (j + 0.5) * dt)
        H = np.array([[(k_start + A)**2 / (2 * mass), V], [V, (kf + A)**2 / (2 * mass)]])
        U = expm(-1j * dt * H) @ U
    found = abs(np.linalg.matrix_power(U, n_cycles)[1, 0])**2
    predicted = np.sin(M * n_cycles * 2 * np.pi / w0)**2
    assert abs(found / predicted - 1) < 0.02   # finite field and level shifts
    rabi.append((q, found, predicted))

# 4. Stimulated emission and thermal average, by direct quadrature (T = 1)
for x in (0.5, 2.0, 8.0):
    norm = 2 / np.sqrt(np.pi)
    up = quad(lambda E: norm * np.sqrt(E) * np.exp(-E) * (2 * E + x) * np.sqrt(E + x), 0, 60)[0]
    down = quad(lambda E: norm * np.sqrt(E) * np.exp(-E) * (2 * E - x) * np.sqrt(E - x), x, x + 60)[0]
    assert abs(down / up / np.exp(-x) - 1) < 1e-5
    shape = alpha_closed(x * T300, T300) / alpha_asymptotic(x * T300, T300)
    assert abs((up - down) / x**1.5 / shape - 1) < 1e-5

# 5. Closed formula against the golden rule with explicit phonons
microns = (1.55, 3.0, 6.0, 12.0)
for lam in microns:
    w = photon_energy(lam)
    assert abs(alpha_full(w, T300, c_s / 10) / alpha_closed(w, T300) - 1) < 1e-3
    assert abs(alpha_full(w, T300, c_s) / alpha_closed(w, T300) - 1) < 0.05

# 6. Low-frequency limit against Boltzmann transport with 1/tau(E)
def inverse_tau(E):
    states = mass * np.sqrt(2 * mass * E) / (2 * np.pi**2)
    return 2 * np.pi * Xi**2 * T300 / c_l * states


top = quad(lambda u: u**1.5 * np.exp(-u) * inverse_tau(u * T300), 0, 60)[0]
bottom = quad(lambda u: u**1.5 * np.exp(-u), 0, 60)[0]
drude_rate = top / bottom
w_low = 1e-3 * T300
drude = 4 * np.pi * N * drude_rate / (n_ref * c * mass * w_low**2)
assert abs(alpha_closed(w_low, T300) / drude - 1) < 1e-3

# 7. Wavelength exponents in the two phonon regimes
w_high = 200 * T300
exp_hot = exponent(lambda w: alpha_full(w, T300, 1e-5), w_high)
exp_predicted = 1.5 + 15 * T300 / (4 * w_high)
assert abs(exp_hot - exp_predicted) < 2e-3
T_cold = sc.k * 3.0 / hartree
exp_cold = exponent(lambda w: alpha_full(w, T_cold, c_s), w0)
assert abs(exp_cold - 1.0) < 0.04          # small shift from phonon energy

print(f"effective mass {mass} m_e; deformation potential {Xi} hartree")
print(f"elastic constant {c_l} hartree/bohr^3; sound speed {c_s} a.u.")
print(f"refractive index {n_ref}; density {density_cm3:.1e} cm^-3 = {N:.4e} bohr^-3")
print(f"temperature {kelvin:.0f} K; kT = {T300:.4e} hartree")
Nc = 2 * (mass * T300 / (2 * np.pi))**1.5
print(f"density / effective density of states: {N / Nc:.4f}")
print(f"photon energy at 1.55 micron: {w0:.5f} hartree")
print(f"photon momentum in medium: {kappa:.3e} bohr^-1")
print(f"speed needed for lone absorption: {v_need:.2f} a.u.")
print(f"wavevector needed: {k_need:.2f} bohr^-1")
print(f"kinetic energy needed: {mass * v_need**2 / 2:.1f} hartree")
print(f"thermal rms speed: {v_thermal:.4f} a.u.")
print(f"wavepacket test: k = {k_start} bohr^-1, peak A = {A_peak} a.u., {cycles} cycles")
print("barrier: height 0.03 hartree, Gaussian standard deviation 5 bohr")
print(f"energy gain/photon energy, light only: {gain_free:.1e}")
print(f"energy gain/photon energy, barrier only: {gain_dark:.1e}")
print(f"energy gain/photon energy, light and barrier: {gain_both:.4f}")
for q, found, predicted in rabi:
    print(f"q = {q:+.4f} bohr^-1: transfer probability {found:.4f}, formula {predicted:.4f}")
q_typ = np.sqrt(2 * mass * w0)
print(f"typical phonon wavevector at 1.55 micron: {q_typ:.4f} bohr^-1")
print(f"its phonon energy / kT: {c_s * q_typ / T300:.3f}")
print(f"upper window scale T^2/(2 m c_s^2): {T300**2 / (2 * mass * c_s**2):.4f} hartree")
print("absorption in cm^-1: asymptotic, closed formula, full phonons")
for lam in microns:
    w = photon_energy(lam)
    values = [f(w, T300) / bohr_cm for f in (alpha_asymptotic, alpha_closed)]
    values.append(alpha_full(w, T300, c_s) / bohr_cm)
    print(f"{lam:5.2f} micron, w/kT {w / T300:6.2f}: " + ", ".join(f"{v:.5f}" for v in values))
print("local wavelength exponent: closed formula, full phonons")
for lam in microns:
    w = photon_energy(lam)
    e1 = exponent(lambda u: alpha_closed(u, T300), w)
    e2 = exponent(lambda u: alpha_full(u, T300, c_s), w)
    print(f"{lam:5.2f} micron: {e1:.3f}, {e2:.3f}")
print(f"closed absorption at 1.55 micron: {alpha_closed(w0, T300):.4e} bohr^-1")
print(f"exponent at w/kT = 200, sound speed 1e-5 a.u.: {exp_hot:.4f}")
print(f"predicted 3/2 + 15 kT/(4w): {exp_predicted:.4f}")
print(f"exponent at 1.55 micron and 3 K (frozen phonons): {exp_cold:.4f}")
print(f"Boltzmann scattering rate at 300 K: {drude_rate:.4e} a.u.")
print(f"photon energy / scattering rate at 12 micron: {photon_energy(12.0) / drude_rate:.1f}")
print(f"closed/Drude absorption at w/kT = 0.001: {alpha_closed(w_low, T300) / drude:.6f}")
print("OK")
```

Running it gives:

```
effective mass 0.3 m_e; deformation potential 0.3 hartree
elastic constant 0.005 hartree/bohr^3; sound speed 0.004 a.u.
refractive index 3.5; density 1.0e+17 cm^-3 = 1.4818e-08 bohr^-3
temperature 300 K; kT = 9.5004e-04 hartree
density / effective density of states: 0.0243
photon energy at 1.55 micron: 0.02940 hartree
photon momentum in medium: 7.508e-04 bohr^-1
speed needed for lone absorption: 39.15 a.u.
wavevector needed: 11.75 bohr^-1
kinetic energy needed: 229.9 hartree
thermal rms speed: 0.0975 a.u.
wavepacket test: k = 0.05 bohr^-1, peak A = 0.04 a.u., 20 cycles
barrier: height 0.03 hartree, Gaussian standard deviation 5 bohr
energy gain/photon energy, light only: -1.9e-15
energy gain/photon energy, barrier only: 2.1e-09
energy gain/photon energy, light and barrier: 0.0499
q = +0.0919 bohr^-1: transfer probability 0.2296, formula 0.2298
q = -0.1919 bohr^-1: transfer probability 0.2292, formula 0.2297
typical phonon wavevector at 1.55 micron: 0.1328 bohr^-1
its phonon energy / kT: 0.559
upper window scale T^2/(2 m c_s^2): 0.0940 hartree
absorption in cm^-1: asymptotic, closed formula, full phonons
 1.55 micron, w/kT  30.94: 0.02046, 0.02301, 0.02341
 3.00 micron, w/kT  15.99: 0.05509, 0.06869, 0.06906
 6.00 micron, w/kT   7.99: 0.15582, 0.23624, 0.23599
12.00 micron, w/kT   4.00: 0.44074, 0.91582, 0.91214
local wavelength exponent: closed formula, full phonons
 1.55 micron: 1.614, 1.589
 3.00 micron: 1.707, 1.694
 6.00 micron: 1.867, 1.861
12.00 micron: 2.028, 2.025
closed absorption at 1.55 micron: 1.2175e-10 bohr^-1
exponent at w/kT = 200, sound speed 1e-5 a.u.: 1.5186
predicted 3/2 + 15 kT/(4w): 1.5188
exponent at 1.55 micron and 3 K (frozen phonons): 0.9793
Boltzmann scattering rate at 300 K: 5.8658e-05 a.u.
photon energy / scattering rate at 12 micron: 64.7
closed/Drude absorption at w/kT = 0.001: 1.000000
OK
```
